# Direction averages of the squared piezoelectric coupling in zincblende crystals: a program that tests the result

```python
# Result under test: for zincblende piezoelectric coupling
#   M = 2 (ny nz xi_x + nz nx xi_y + nx ny xi_z)
# the average of M^2 over phonon directions n is 12/35 (longitudinal) and
# 16/35 (both transverse modes together), in units of e14^2.
# n: unit phonon direction, xi: unit polarization, e14: piezoelectric constant.
# The example uses SI internally: rough parameters of cubic (3C) SiC, 300 K.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import gamma

def show(label, value, unit="1", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}")

def coupling_vector(n):
    x, y, z = n[..., 0], n[..., 1], n[..., 2]
    return 2 * np.stack([y * z, z * x, x * y], axis=-1)

def mode_couplings(n):
    """Squared longitudinal coupling and summed squared transverse coupling."""
    g = coupling_vector(n)
    longitudinal = np.sum(n * g, axis=-1) ** 2
    return longitudinal, np.sum(g * g, axis=-1) - longitudinal

rng = np.random.default_rng(12)

# --- Tetrahedral symmetry leaves a single piezoelectric constant
tensor = rng.normal(size=(3, 3, 3))
tensor = tensor + tensor.transpose(0, 2, 1)
group_mean = np.zeros((3, 3, 3))
count = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            R = np.diag(signs) @ np.eye(3)[list(perm)]
            group_mean += np.einsum("ai,bj,ck,ijk->abc", R, R, R, tensor)
            count += 1
group_mean /= count
pattern = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    pattern[perm] = 1
assert count == 24 and abs(group_mean[0, 1, 2]) > 1e-6
assert np.allclose(group_mean, group_mean[0, 1, 2] * pattern, atol=1e-12)

# --- Potential of a sound wave satisfies div(D) = 0
r = sp.symbols("x y z", real=True)
qs = sp.symbols("qx qy qz", positive=True)
xi = sp.symbols("xix xiy xiz", real=True)
e_s, eps_s, a_s = sp.symbols("e14 eps a", positive=True)
wave = sp.sin(sum(qs[i] * r[i] for i in range(3)))
u = [a_s * xi[i] * wave for i in range(3)]
P = [e_s * (sp.diff(u[(i + 2) % 3], r[(i + 1) % 3])
            + sp.diff(u[(i + 1) % 3], r[(i + 2) % 3])) for i in range(3)]
q2 = sum(c ** 2 for c in qs)
M_s = 2 * (qs[1] * qs[2] * xi[0] + qs[2] * qs[0] * xi[1]
           + qs[0] * qs[1] * xi[2]) / q2
phi_s = e_s / eps_s * M_s * a_s * wave
div_D = sum(-eps_s * sp.diff(phi_s, r[i], 2) + sp.diff(P[i], r[i])
            for i in range(3))
assert sp.simplify(div_D) == 0

# --- Direction averages with explicit polarization vectors
z_nodes, z_weights = np.polynomial.legendre.leggauss(80)
angles = (np.arange(160) + 0.5) * 2 * np.pi / 160
Z, PH = np.meshgrid(z_nodes, angles, indexing="ij")
Z, PH = Z.ravel(), PH.ravel()
weights = np.repeat(z_weights, 160) / (2 * 160)
RHO = np.sqrt(1 - Z ** 2)
n = np.stack([RHO * np.cos(PH), RHO * np.sin(PH), Z], axis=1)
e_theta = np.stack([Z * np.cos(PH), Z * np.sin(PH), -RHO], axis=1)
e_phi = np.stack([-np.sin(PH), np.cos(PH), 0 * PH], axis=1)

def strain_coupling(polarization):
    return np.einsum("ijk,ai,aj,ak->a", pattern, n, n, polarization)

mom4 = weights @ (n[:, 0] ** 2 * n[:, 1] ** 2)
mom6 = weights @ np.prod(n ** 2, axis=1)
avg_L = weights @ strain_coupling(n) ** 2
avg_theta = weights @ strain_coupling(e_theta) ** 2
avg_phi = weights @ strain_coupling(e_phi) ** 2
avg_T = avg_theta + avg_phi
assert abs(mom4 - 1 / 15) < 1e-12 and abs(mom6 - 1 / 105) < 1e-12
assert abs(avg_L - 12 / 35) < 1e-12 and abs(avg_T - 16 / 35) < 1e-12
M2_L, M2_T = mode_couplings(n)
twist = rng.uniform(0, 2 * np.pi, len(n))[:, None]
t1 = np.cos(twist) * e_theta + np.sin(twist) * e_phi
t2 = -np.sin(twist) * e_theta + np.cos(twist) * e_phi
assert np.allclose(strain_coupling(t1) ** 2 + strain_coupling(t2) ** 2, M2_T)

print("Direction averages, in units of e14^2")
show("mean nx^2 ny^2", mom4)
show("mean nx^2 ny^2 nz^2", mom6)
show("longitudinal average", avg_L, digits=8)
show("transverse average, both modes", avg_T, digits=8)
show("share of polar-angle polarization", avg_theta)
show("share of azimuthal polarization", avg_phi)
for name, axis, expected in [("[100]", [1, 0, 0], (0, 0)),
                             ("[110]", [1, 1, 0], (0, 1)),
                             ("[111]", [1, 1, 1], (4 / 3, 0))]:
    vec = np.array(axis) / np.linalg.norm(axis)
    pair = mode_couplings(vec)
    assert np.allclose(pair, expected, atol=1e-12)
    print(f"{name} longitudinal, transverse: {pair[0]:.4f}, {abs(pair[1]):.4f}")

# --- Electron pairs on a spherical shell, radius 1
def random_directions(size):
    v = rng.normal(size=(size, 3))
    return v / np.linalg.norm(v, axis=1)[:, None]

k_start, k_end = random_directions(300000), random_directions(300000)

def shell_average(start):
    dq = start - k_end
    length2 = np.sum(dq ** 2, axis=1)
    loss = 1 - np.sum(start * k_end, axis=1)
    pair = mode_couplings(dq / np.sqrt(length2)[:, None])
    return [np.mean(2 * loss / length2 * part) for part in pair]

# Sampling error is about 0.001, so 0.005 is a safe statistical tolerance.
assert np.allclose(shell_average(k_start), [12 / 35, 16 / 35], atol=0.005)
for name, axis in [("[001]", [0, 0, 1]), ("[111]", [1, 1, 1])]:
    vec = np.array(axis) / np.linalg.norm(axis)
    fixed_weight = weights * 2 * np.abs(n @ vec)
    pair = [fixed_weight @ M2_L, fixed_weight @ M2_T]
    assert np.allclose(shell_average(vec[None, :]), pair, atol=0.005)
    print(f"fixed k {name}, L and T averages: {pair[0]:.4f}, {pair[1]:.4f}")

# --- Rough typical parameters of cubic SiC
hbar, e, kB = const.hbar, const.e, const.k
T = 300.0
e14 = 0.35
eps_r, eps_inf_r = 9.7, 6.5
c11, c12, c44 = 390e9, 140e9, 250e9
density = 3200.0
m_long, m_trans = 0.68, 0.25
D_ac, E_optical = 10.0, 0.12
carriers = 1e17
valleys = 3
kT = kB * T
eps = eps_r * const.epsilon_0
m_d = (m_long * m_trans ** 2) ** (1 / 3)
mass = m_d * const.m_e
k = np.sqrt(2 * mass * kT) / hbar

def acoustic_matrix(direction, a11, a12, a44):
    G = (a12 + a44) * direction[:, :, None] * direction[:, None, :]
    for i in range(3):
        G[:, i, i] = a44 + (a11 - a44) * direction[:, i] ** 2
    return G

def acoustic_shares(a11, a12, a44):
    _, modes = np.linalg.eigh(acoustic_matrix(n, a11, a12, a44))
    squared = np.einsum("ai,aij->aj", coupling_vector(n), modes) ** 2
    return weights @ squared[:, 2], weights @ (squared[:, 0] + squared[:, 1])

assert np.allclose(acoustic_shares(c11, c11 - 2 * c44 * 0.6, c44 * 0.6),
                   [12 / 35, 16 / 35], atol=1e-9)
cubic_L, cubic_T = acoustic_shares(c11, c12, c44)
assert abs(cubic_L + cubic_T - 4 / 5) < 1e-9
G_cubic = acoustic_matrix(n, c11, c12, c44)
c_L = (3 * c11 + 2 * c12 + 4 * c44) / 5
c_T = (c11 - c12 + 3 * c44) / 5
direct_L = np.einsum("ai,aij,aj->a", n, G_cubic, n)
direct_T = (np.trace(G_cubic, axis1=1, axis2=2) - direct_L) / 2
assert np.isclose(weights @ direct_L, c_L) and np.isclose(weights @ direct_T, c_T)

# --- Golden rule with a broadened energy delta, hbar = m = k = 1
cos_nodes, cos_weights = np.polynomial.legendre.leggauss(400)
width = 0.01
energies = np.linspace(0.5 - 6 * width, 0.5 + 6 * width, 2000)
kf = np.sqrt(2 * energies)[:, None]
separation2 = (1 - kf) ** 2 + 2 * kf * (1 - cos_nodes)
angular = ((1 - kf * cos_nodes) / separation2) @ cos_weights / 2
delta = np.exp(-(energies - 0.5) ** 2 / (2 * width ** 2)) / (
    width * np.sqrt(2 * np.pi))
broadened = 2 * np.pi * np.sum(kf[:, 0] / (2 * np.pi ** 2) * delta * angular) \
    * (energies[1] - energies[0])
# Broadening leaves a relative error of order width^2 times a small factor.
assert abs(broadened * 2 * np.pi - 1) < 2e-3

def golden_rate(k_final, strength, momentum=True):
    """Rate at wave number k; strength(q^2) = volume * |matrix element|^2."""
    qq = (k - k_final) ** 2 + 2 * k * k_final * (1 - cos_nodes)
    loss = 1 - k_final / k * cos_nodes if momentum else 1.0
    return mass * k_final / (np.pi * hbar ** 3) * (
        cos_weights @ (loss * strength(qq)) / 2)

field = e14 / eps
prefactor = (e * field) ** 2 * kT * mass / (2 * np.pi * hbar ** 3 * k)
rate_L = prefactor * (12 / 35) / c_L
rate_T = prefactor * (16 / 35) / c_T
rate = rate_L + rate_T
S_iso = (12 / 35) / c_L + (16 / 35) / c_T
rate_direct = golden_rate(k, lambda qq: (e * field) ** 2 * kT * S_iso / qq)
assert np.isclose(rate, rate_direct, rtol=1e-8)
maxwell = gamma(3) / gamma(2.5)
numerator = quad(lambda t: t ** 2 * np.exp(-t), 0, np.inf)[0]
denominator = quad(lambda t: t ** 1.5 * np.exp(-t), 0, np.inf)[0]
assert np.isclose(maxwell, numerator / denominator, rtol=1e-7)
mobility = e * maxwell / rate / mass

print("Cubic SiC example, rough typical inputs")
show("temperature", T, "K")
show("e14", e14, "C/m2")
show("static dielectric constant", eps_r)
print(f"c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
show("mass density", density / 1000, "g/cm3")
print(f"valley masses, long and transverse: {m_long}, {m_trans} m_e")
show("density-of-states mass per valley", m_d, "m_e", 4)
show("electron density", carriers, "cm^-3")
show("thermal energy", kT / e, "eV", 4)
show("wave number at E = kT", k * 1e-9, "nm^-1", 4)
show("averaged c_L", c_L / 1e9, "GPa", 4)
show("averaged c_T", c_T / 1e9, "GPa", 4)
show("coupling field e14/eps", field / 1e8, "MV/cm", 4)
show("longitudinal rate at E = kT", rate_L, "s^-1", 4)
show("transverse rate at E = kT", rate_T, "s^-1", 4)
show("total piezoelectric rate", rate, "s^-1", 4)
show("Maxwell average factor", maxwell)
show("piezoelectric-limited mobility", mobility * 1e4, "cm2/Vs", 4)

# --- Elastic and mass anisotropy
def compliance_cubic(direction):
    g = coupling_vector(direction)
    solved = np.linalg.solve(acoustic_matrix(direction, c11, c12, c44),
                             g[:, :, None])[:, :, 0]
    return np.sum(g * solved, axis=1)

def compliance_isotropic(direction):
    part_L, part_T = mode_couplings(direction)
    return part_L / c_L + part_T / c_T

ratios = np.array([m_trans, m_trans, m_long]) / m_d

def valley_factors(compliance):
    stretched = n * np.sqrt(ratios)
    norm2 = np.sum(stretched ** 2, axis=1)
    S = compliance(stretched / np.sqrt(norm2)[:, None])
    return np.array([weights @ (3 * n[:, i] ** 2 * S / norm2)
                     for i in range(3)])

F_cubic = valley_factors(compliance_cubic)
F_mass = valley_factors(compliance_isotropic)
step = k_start - k_end
q_pair = step * np.sqrt(ratios)
q_pair2 = np.sum(q_pair ** 2, axis=1)
S_pair = compliance_cubic(q_pair / np.sqrt(q_pair2)[:, None])
F_pairs = np.array([3 * np.mean(S_pair / q_pair2 * step[:, i] ** 2)
                    for i in range(3)])
# Random pairs carry a sampling error of a few parts in a thousand.
assert np.allclose(F_pairs, F_cubic, rtol=0.02)
elastic_ratio = weights @ compliance_cubic(n) / S_iso
mass_ratio = np.mean(S_iso / F_mass / ratios)
both_ratio = np.mean(S_iso / F_cubic / ratios)

# --- Phonon energy exchange at E = kT; s = sound speed / electron speed
def inelastic_ratio(s):
    a = 4 * s
    absorb = quad(lambda x: x * (x - s) / np.expm1(a * x), 1e-10, 1 + s)[0]
    emit = quad(lambda x: x * (x + s) * (1 + 1 / np.expm1(a * x)),
                1e-10, 1 - s)[0]
    return a * (absorb + emit)

v_L, v_T = np.sqrt(c_L / density), np.sqrt(c_T / density)
s_L, s_T = mass * v_L / (hbar * k), mass * v_T / (hbar * k)
q_max = 2 * (1 + s_L) + 0.2
q_grid = ((np.arange(1200) + 0.5) * q_max / 1200)[:, None]
mu_grid = ((np.arange(1200) + 0.5) * 2 / 1200 - 1)[None, :]
occupation = 1 / np.expm1(2 * s_L * q_grid)
def broad(x):
    return np.exp(-x ** 2 / (2 * width ** 2)) / (width * np.sqrt(2 * np.pi))
gain = broad(q_grid * mu_grid + q_grid ** 2 / 2 - s_L * q_grid)
drop = broad(-q_grid * mu_grid + q_grid ** 2 / 2 + s_L * q_grid)
integral = np.sum(q_grid ** 2 * mu_grid / s_L
                  * ((occupation + 1) * drop - occupation * gain))
integral *= q_max / 1200 * 2 / 1200
# The broadened delta and finite grid limit agreement to about 0.1 percent.
assert abs(integral * s_L ** 2 - inelastic_ratio(s_L)) < 5e-3

# --- Screening, stiffening, degeneracy and competing mechanisms
n_e = carriers * 1e6
qD2 = n_e * e ** 2 / (eps * kT)
screened = golden_rate(k, lambda qq: (e * field) ** 2 * kT * S_iso
                       * qq / (qq + qD2) ** 2) / rate
stiffening = e14 ** 2 / (eps * c_T)
N_c = valleys * 2 * (mass * kT / (2 * np.pi * hbar ** 2)) ** 1.5
deformation = golden_rate(k, lambda qq: (D_ac * e) ** 2 * kT / c_L + 0 * qq)
omega = E_optical * e / hbar
N_op = 1 / np.expm1(hbar * omega / kT)
lattice = (1 / eps_inf_r - 1 / eps_r) / const.epsilon_0
k_up = np.sqrt(2 * mass * (kT + hbar * omega)) / hbar
def polar_strength(qq):
    return e ** 2 * hbar * omega * lattice * N_op / (2 * qq)
polar = golden_rate(k_up, polar_strength)
polar_out = golden_rate(k_up, polar_strength, momentum=False)
polar_closed = e ** 2 * omega * lattice * N_op * mass / (
    2 * np.pi * hbar ** 2 * k) * np.arcsinh(np.sqrt(kT / (hbar * omega)))
assert np.isclose(polar_out, polar_closed, rtol=1e-8)
impurity = golden_rate(k, lambda qq: n_e * e ** 4 / (eps * (qq + qD2)) ** 2)
g2 = 4 * k ** 2 / qD2
impurity_closed = n_e * e ** 4 * mass / (8 * np.pi * hbar ** 3 * eps ** 2
                                         * k ** 3) * (np.log1p(g2) - g2 / (1 + g2))
assert np.isclose(impurity, impurity_closed, rtol=1e-7)

print("Size of neglected effects")
show("cubic elasticity, upper-branch average", cubic_L)
show("cubic elasticity, two lower branches", cubic_T)
show("rate ratio, cubic/isotropic elasticity", elastic_ratio, digits=4)
show("mobility ratio, mass anisotropy alone", mass_ratio, digits=4)
show("mobility ratio, mass and elasticity", both_ratio, digits=4)
show("largest elastic-limit L phonon energy", 2 * hbar * v_L * k / e, "eV", 3)
show("inelastic/elastic rate, longitudinal", inelastic_ratio(s_L), digits=4)
show("inelastic/elastic rate, transverse", inelastic_ratio(s_T), digits=4)
show("screened/unscreened rate", screened, digits=4)
show("stiffening e14^2/(eps c_T)", stiffening, digits=3)
show("density / effective density of states", n_e / N_c, digits=3)
show("assumed deformation potential", D_ac, "eV")
show("assumed optical phonon energy", E_optical, "eV")
show("assumed high-frequency dielectric constant", eps_inf_r)
show("deformation-potential rate", deformation, "s^-1", 3)
show("polar-optical absorption rate", polar, "s^-1", 3)
show("ionized-impurity rate, one per electron", impurity, "s^-1", 3)
print("success")
```

Output:

```
Direction averages, in units of e14^2
mean nx^2 ny^2: 0.066667 1
mean nx^2 ny^2 nz^2: 0.0095238 1
longitudinal average: 0.34285714 1
transverse average, both modes: 0.45714286 1
share of polar-angle polarization: 0.19048 1
share of azimuthal polarization: 0.26667 1
[100] longitudinal, transverse: 0.0000, 0.0000
[110] longitudinal, transverse: 0.0000, 1.0000
[111] longitudinal, transverse: 1.3333, 0.0000
fixed k [001], L and T averages: 0.3750, 0.4584
fixed k [111], L and T averages: 0.3333, 0.4444
Cubic SiC example, rough typical inputs
temperature: 300 K
e14: 0.35 C/m2
static dielectric constant: 9.7 1
c11, c12, c44: 390, 140, 250 GPa
mass density: 3.2 g/cm3
valley masses, long and transverse: 0.68, 0.25 m_e
density-of-states mass per valley: 0.349 m_e
electron density: 1e+17 cm^-3
thermal energy: 0.02585 eV
wave number at E = kT: 0.4866 nm^-1
averaged c_L: 490 GPa
averaged c_T: 200 GPa
coupling field e14/eps: 40.75 MV/cm
longitudinal rate at E = kT: 1.095e+11 s^-1
transverse rate at E = kT: 3.578e+11 s^-1
total piezoelectric rate: 4.673e+11 s^-1
Maxwell average factor: 1.5045 1
piezoelectric-limited mobility: 1.623e+04 cm2/Vs
Size of neglected effects
cubic elasticity, upper-branch average: 0.40792 1
cubic elasticity, two lower branches: 0.39208 1
rate ratio, cubic/isotropic elasticity: 0.8445 1
mobility ratio, mass anisotropy alone: 1.085 1
mobility ratio, mass and elasticity: 1.285 1
largest elastic-limit L phonon energy: 0.00793 eV
inelastic/elastic rate, longitudinal: 0.9864 1
inelastic/elastic rate, transverse: 0.9944 1
screened/unscreened rate: 0.9331 1
stiffening e14^2/(eps c_T): 0.00713 1
density / effective density of states: 0.00644 1
assumed deformation potential: 10 eV
assumed optical phonon energy: 0.12 eV
assumed high-frequency dielectric constant: 6.5 1
deformation-potential rate: 9.11e+11 s^-1
polar-optical absorption rate: 3.56e+11 s^-1
ionized-impurity rate, one per electron: 3.25e+12 s^-1
success
```
